**Brillouin shift and opacity broadening in a germanium wafer at 633 nm**

**Problem**

A laser of vacuum wavelength λ = 633 nm falls at normal incidence on a (001) wafer with the elastic stiffness of germanium. Light scattered straight back by longitudinal sound waves is analysed with a high-resolution spectrometer. The wafer is at T = 300 K and is thick enough to be treated as a half-space z > 0.

Data:

- Stiffness of Ge: C11 = 129 GPa (compiled value, Råsander 2015, temperature not stated).
- Direct gap of Ge: 0.8 eV at room temperature (compiled value, Waroquiers 2013).
- Density, assumed for the model: ρ = 5300 kg/m³.
- Complex refractive index at the laser wavelength, assumed for the model: ñ = n1 + i n2 with n1 = 5.5 and n2 = 0.7.

In parts (a) to (c) the wafer carries a thick transparent cover. Sound crosses the interface without reflection, and the cover itself scatters no light.

(a) Find the Brillouin shift.
(b) Derive the line shape and find its full width at half maximum (FWHM).
(c) Relate the width to the depth that the light probes.
(d) The cover is removed, which leaves a stress-free surface. Find the new peak position and width.
(e) A second wafer, with the cover and with the same C11 and ρ, gives a Lorentzian line with a shift of 84 GHz and an FWHM of 15 GHz. Find its n1, n2 and absorption coefficient.

**Conventions and premises**

Fields vary in time as exp(−iωt), so a positive n2 means decay along the direction of travel. The vacuum wave number is k0 = 2π/λ = ωL/c, where ωL is the angular frequency of the laser. Ω is the angular frequency of the sound and f = Ω/2π is the frequency read on the spectrometer. The scattering angle θ is measured inside the crystal.

The sound waves are undamped and obey Ω = vq. Light scatters once, through the change of permittivity that is proportional to the strain. Scattering by the motion of the surface itself is left out of the model.

The photon energy is hc/λ = 1.96 eV, which exceeds the direct gap. The photons therefore have enough energy to lift electrons across it, and the model represents absorption by n2 > 0.

**Solution (a): the shift**

Start with the sound velocity. For a longitudinal displacement u(z, t) along [001] in a cubic crystal, Newton's law reads

ρ ∂²u/∂t² = C11 ∂²u/∂z².

A wave cos(qz − Ωt) solves it if Ω = vq with

v = √(C11/ρ) = √(129 GPa / 5300 kg/m³) = 4930 m/s.

Next come the conservation laws, first with absorption set aside. In a Stokes event the light creates a phonon:

ωs = ωL − Ω,  ks = ki − q.

Replace ωs by ωL in the length of ks. Both optical wave vectors then have length n1k0, and they enclose the angle θ. The phonon wave vector closes an isosceles triangle:

q² = 2(n1k0)²(1 − cos θ) = [2n1k0 sin(θ/2)]².

With Ω = vq this gives

Ω = 2 n1 v (ωL/c) sin(θ/2).

In backscattering θ = π and the sine equals 1. Numerically,

q = 4πn1/λ = 1.09 × 10⁸ m⁻¹,
Ω = vq = 5.39 × 10¹¹ rad/s,
f = 2n1v/λ = 2 × 5.5 × 4930 m/s / 633 nm = 85.7 GHz.

The replacement of ωs by ωL can be checked. Without it, backscattering requires Ω = v n1(2ωL − Ω)/c, if n1 is the same at both frequencies. Solving for Ω divides the shift by 1 + n1v/c, and here n1v/c = 9.1 × 10⁻⁵.

On a wavelength scale the Stokes line lies above the laser line by λ²f/c = 0.115 nm, to first order in f.

**Solution (b): the line shape**

Absorption limits the depth from which scattered light returns, so the wave-vector condition is no longer sharp. To see this, add up the scattered field from all depths.

1. The incident field at depth z is proportional to exp(iñk0z).
2. The scattered field from depth z gains the same factor on its way back to the surface.
3. A sound wave running into the crystal contributes the strain factor exp(−iqz) to Stokes scattering.

With K = 2ñk0 = K1 + iK2, where K1 = 2n1k0 and K2 = 2n2k0, the total amplitude is

A(q) = ∫₀^∞ exp[i(K − q)z] dz = i/(K − q).

The integral converges because K2 > 0. The scattered intensity is

|A(q)|² = 1/[(q − K1)² + K2²].

To turn this into a spectrum, we need the strength of each sound wave. In the classical limit every mode has the same mean elastic energy. That energy is proportional to the squared strain, so the mean squared strain does not depend on q. The classical limit is used here with ħΩ/(kBT) = 0.0137. The modes are evenly spaced in q, and Ω = vq, so the spectrum has the shape of |A|².

It is a Lorentzian centred at q = K1, which is the shift of part (a). The intensity halves at q = K1 ± K2. The full width in q is therefore 2K2 = 4n2k0, and in angular frequency

ΔΩ = 4 v n2 ωL/c.

On the spectrometer scale,

Δf = 4n2v/λ = 4 × 0.7 × 4930 m/s / 633 nm = 21.8 GHz.

Dividing width by shift removes the velocity and the wavelength:

ΔΩ/Ω = 2n2/n1 = 0.255.

One contribution has been dropped. Sound waves running towards the surface also add to the Stokes signal, with K1 replaced by −K1 in the Lorentzian. At the line centre their share relative to the main term is n2²/(4n1² + n2²) = 0.0040.

**Solution (c): the probed depth**

The laser intensity falls as exp(−2n2k0z), so the absorption coefficient is

α = 2n2k0 = 4πn2/λ = 1.39 × 10⁵ cm⁻¹,

and the absorption length is ℓ = 1/α = 72.0 nm. The sound wave selected in part (a) has the wavelength

Λ = 2π/q = λ/(2n1) = 57.5 nm.

The absorption length thus holds N = ℓ/Λ = n1/(2πn2) = 1.25 acoustic periods. In terms of N the fractional width is

ΔΩ/Ω = 1/(πN).

The fewer periods the light can sample, the less sharply it selects a wave vector.

The same width follows in the time domain. Follow a thin slice of strain that enters the crystal at t = 0 and sits at depth vt later. The light that it returns carries the factor exp(iKvt), which has two parts:

- exp(iK1vt) lowers the optical frequency by K1v = Ω.
- exp(−K2vt) = exp(−αvt) makes the signal fade at the amplitude rate αv.

An amplitude that decays at the rate Γ has a Lorentzian power spectrum of FWHM 2Γ. Hence ΔΩ = 2αv, which equals 4vn2k0. The decay time of the amplitude is 1/(αv) = 14.6 ps.

**Solution (d): the bare wafer**

At a stress-free surface C11 ∂u/∂z = 0 at z = 0. Each sound wave is reflected there, and the modes are standing waves:

u ∝ cos(Qz), strain ∝ sin(Qz), Q > 0.

Equal energy per mode again makes the strain amplitude independent of Q. The scattered amplitude is now

B(Q) = ∫₀^∞ exp(iKz) sin(Qz) dz = Q/(Q² − K²).

Write |K|² = K1² + K2². Squaring the modulus and rearranging gives

|B(Q)|² = 1/[(Q − |K|²/Q)² + 4K2²].

The peak is where the bracketed difference vanishes, at Q = |K|. The half-maximum points satisfy Q − |K|²/Q = ±2K2. Their positive solutions are

Q± = √(|K|² + K2²) ± K2.

The square root cancels in the difference, so Q+ − Q− = 2K2. This is the same width as under the cover:

Δf = 4n2v/λ = 21.8 GHz.

The peak, however, moves to

f = (2v/λ)√(n1² + n2²) = 86.4 GHz,

which is 0.69 GHz above the result for the covered wafer. The fractional width becomes 2n2/√(n1² + n2²) = 0.253. It reduces to 2n2/n1 to first order in n2/n1.

**Solution (e): reading a spectrum backwards**

The second wafer has the cover, so the formulas of parts (a) and (b) apply. The ratio of the two readings gives the ratio of the optical constants without any elastic data:

n2/n1 = Δf/(2f) = 15 GHz / (2 × 84 GHz) = 0.0893.

The separate values need the velocity v = 4930 m/s from part (a):

n1 = fλ/(2v) = 5.39,
n2 = Δf λ/(4v) = 0.481.

The absorption coefficient follows from ΔΩ = 2αv with ΔΩ = 2πΔf:

α = πΔf/v = π × 15 GHz / 4930 m/s = 9.55 × 10⁴ cm⁻¹.

Since v ∝ ρ^(−1/2), the inferred n1, n2 and α all scale as √ρ. An error in the assumed density therefore enters all three by the same factor and leaves n2/n1 unchanged.

**Results for the model wafer**

| Quantity | With cover | Bare surface |
|---|---|---|
| Peak shift | 85.7 GHz | 86.4 GHz |
| FWHM | 21.8 GHz | 21.8 GHz |
| FWHM / shift | 0.255 | 0.253 |

These values combine the compiled stiffness of Ge with the assumed density and refractive index.